# Intermediate coupling in p²: the J matrices and fitting five levels: a numerical check

```python
# Result under test: intermediate coupling of the p^2 configuration.
# P, D, S: energies of the terms 3P, 1D, 1S; zeta: spin-orbit parameter.
#   J=0 matrix: diagonal P-zeta, S;    off-diagonal size sqrt(2)*zeta
#   J=2 matrix: diagonal P+zeta/2, D;  off-diagonal size zeta/sqrt(2)
#   J=1 level:  P-zeta/2
# Slater theory: P=F0-5F2, D=F0+F2, S=F0+10F2, with F2=F^2/25.
# alpha: strength of an added term correction alpha*L(L+1).
# The reference side is the full Hamiltonian in the 15 determinants of p^2.
# Level order everywhere: J=0 low, J=1, J=2 low, J=2 high, J=0 high.
import numpy as np
from scipy import constants
from scipy.optimize import least_squares
from sympy.physics.wigner import gaunt


def angular_momentum(j):
    m = np.arange(j, -j - 1, -1)
    raising = np.diag(np.sqrt(j * (j + 1) - m[1:] * (m[1:] + 1)), 1)
    return [(raising + raising.T) / 2, (raising - raising.T) / 2j, np.diag(m)]


# one-electron operators, then antisymmetric two-electron space
l_one = [np.kron(a, np.eye(2)) for a in angular_momentum(1)]
s_one = [np.kron(np.eye(3), a) for a in angular_momentum(0.5)]
pairs = [(a, b) for a in range(6) for b in range(a + 1, 6)]
antisym = np.zeros((36, len(pairs)))
for col, (a, b) in enumerate(pairs):
    antisym[6 * a + b, col] = 1 / np.sqrt(2)
    antisym[6 * b + a, col] = -1 / np.sqrt(2)


def restrict(operator):
    return antisym.T @ operator @ antisym


def both(operator):
    return restrict(np.kron(operator, np.eye(6)) + np.kron(np.eye(6), operator))


L = [both(a) for a in l_one]
Sp = [both(a) for a in s_one]
J = [a + b for a, b in zip(L, Sp)]
L2, S2, J2 = [sum(a @ a for a in v).real for v in (L, Sp, J)]
Jz = J[2].real
spin_orbit = both(sum(a @ b for a, b in zip(l_one, s_one))).real


def coulomb(k):
    ms = [1, 0, -1]
    c = np.zeros((3, 3))
    for i, m in enumerate(ms):
        for n, mp in enumerate(ms):
            if abs(m - mp) <= k:
                g = float(gaunt(1, k, 1, -m, m - mp, mp))
                c[i, n] = (-1) ** m * np.sqrt(4 * np.pi / (2 * k + 1)) * g
    two = np.zeros((3, 3, 3, 3))
    for a in range(3):
        for b in range(3):
            for p in range(3):
                for q in range(3):
                    if ms[a] + ms[b] == ms[p] + ms[q]:
                        two[a, b, p, q] = c[a, p] * c[q, b]
    full = np.einsum('abcd,eg,fh->aebfcgdh', two, np.eye(2), np.eye(2))
    return restrict(full.reshape(36, 36))


V0, V2 = coulomb(0), coulomb(2)
j_values, j_vectors = np.linalg.eigh(J2)


def determinant_levels(F0, F2, zeta, alpha=0.0):
    H = F0 * V0 + 25 * F2 * V2 + zeta * spin_orbit + alpha * L2
    found, singlet = {}, {}
    for j in (0, 1, 2):
        U = j_vectors[:, abs(j_values - j * (j + 1)) < 1e-7]
        e, v = np.linalg.eigh(U.T @ H @ U)
        assert np.allclose(e.reshape(-1, 2 * j + 1),
                           e[::2 * j + 1, None], atol=1e-6)
        found[j] = e[::2 * j + 1]
        low = U @ v[:, 0]
        singlet[j] = 1 - low @ S2 @ low / 2
    levels = np.array([found[0][0], found[1][0], found[2][0],
                       found[2][1], found[0][1]])
    return levels, singlet[0], singlet[2]


def matrix_levels(P, D, S, zeta):
    off0, off2 = np.sqrt(2) * zeta, zeta / np.sqrt(2)
    e0 = np.linalg.eigvalsh([[P - zeta, off0], [off0, S]])
    e2 = np.linalg.eigvalsh([[P + zeta / 2, off2], [off2, D]])
    return np.array([e0[0], P - zeta / 2, e2[0], e2[1], e0[1]])


def slater_levels(F0, F2, zeta):
    return matrix_levels(F0 - 5 * F2, F0 + F2, F0 + 10 * F2, zeta)


def trace_fit(E):
    sum0, sum2 = E[0] + E[4], E[2] + E[3]
    F2 = (sum0 - 2 * E[1]) / 15
    zeta = 2 / 3 * (sum2 - 2 * E[1] - 6 * F2)
    return E[1] + 5 * F2 + zeta / 2, F2, zeta


def free_term_fit(E):
    sum0, sum2 = E[0] + E[4], E[2] + E[3]
    roots0 = np.roots([9 / 4, (sum0 - 2 * E[1]) / 2,
                       (E[1] - E[0]) * (E[1] - E[4])])
    assert np.isrealobj(roots0) and sum(roots0 > 0) == 1
    zeta0 = max(roots0)
    roots2 = np.roots([3 / 2, -(sum2 - 2 * E[1]),
                       (E[1] - E[2]) * (E[1] - E[3])])
    assert np.isrealobj(roots2)
    zeta2, other = sorted(roots2, key=lambda r: abs(r - zeta0))
    P = E[1] + zeta0 / 2
    return zeta0, zeta2, other, P, sum2 - P - zeta0 / 2, sum0 - P + zeta0


def least_squares_fit(E):
    F0, F2, zeta_trace = trace_fit(E)
    runs = [least_squares(lambda x: slater_levels(*(1000 * x)) - E,
                          np.array([F0, F2, z]) / 1000,
                          xtol=1e-13, ftol=1e-13, gtol=1e-13)
            for z in (zeta_trace, free_term_fit(E)[0])]
    best = min(runs, key=lambda r: r.cost)
    return 1000 * best.x, np.sqrt(np.mean(best.fun ** 2))


# matrix elements between LS-coupled states with M=0
label_values, label_vectors = np.linalg.eigh(L2 + 10 * S2 + 100 * J2 + 1000 * Jz)


def ls_state(l, s, j):
    target = l * (l + 1) + 10 * s * (s + 1) + 100 * j * (j + 1)
    index = np.flatnonzero(abs(label_values - target) < 1e-6)
    assert len(index) == 1
    return label_vectors[:, index[0]]


p0, p1, p2 = [ls_state(1, 1, j) for j in (0, 1, 2)]
s0, d2 = ls_state(0, 0, 0), ls_state(2, 0, 2)
diagonal = [v @ spin_orbit @ v for v in (p0, p1, p2, s0, d2)]
off_J0, off_J2 = abs(p0 @ spin_orbit @ s0), abs(p2 @ spin_orbit @ d2)
assert np.allclose(diagonal, [-1, -0.5, 0.5, 0, 0], atol=1e-10)
assert np.isclose(off_J0, np.sqrt(2)) and np.isclose(off_J2, 1 / np.sqrt(2))
slater = [v @ (25 * V2) @ v for v in (p0, d2, s0)]
assert np.allclose(slater, [-5, 1, 10], atol=1e-10)
print("Spin-orbit elements in units of zeta:")
print("  diagonal 3P0, 3P1, 3P2: %.4f %.4f %.4f" % tuple(diagonal[:3]))
print("  off-diagonal size J=0: %.5f   J=2: %.5f" % (off_J0, off_J2))
print("Coulomb energies in units of F2: 3P %.3f, 1D %.3f, 1S %.3f" % tuple(slater))

# jj limit and weak-coupling expansion
jj, w0_jj, _ = determinant_levels(0, 0, 1)
assert np.allclose(jj, [-2, -0.5, -0.5, 1, 1], atol=1e-10)
near_jj, w0_near, w2_near = determinant_levels(0, 1e-5, 1)
assert abs(w0_near - 1 / 3) < 1e-3 and abs(w2_near - 2 / 3) < 1e-3
ratio_jj = (near_jj[2] - near_jj[1]) / (near_jj[1] - near_jj[0])
assert abs(ratio_jj) < 1e-3
print("jj-limit levels / zeta: " + " ".join("%.3f" % x for x in jj))
print("jj-limit singlet weight, lower J=0: %.4f, lower J=2: %.4f"
      % (w0_near, w2_near))
z = 20.0
weak = determinant_levels(0, 1000, z)[0]
assert abs(weak[0] - (-5000 - z - 2 * z**2 / 15000)) < 1e-3
assert abs(weak[2] - (-5000 + z / 2 - z**2 / (2 * 6000))) < 1e-3
tiny = determinant_levels(0, 1000, 1.0)[0]
assert abs((tiny[2] - tiny[1]) / (tiny[1] - tiny[0]) - 2) < 0.01

# five model spectra from weak to strong spin-orbit coupling
F2_model, alpha_model = 1000.0, 100.0
P_true = -5 * F2_model + 2 * alpha_model
D_true = F2_model + 6 * alpha_model
S_true = 10 * F2_model
print("Model: F0 = 0, F2 = %.0f cm^-1, alpha = %.0f cm^-1"
      % (F2_model, alpha_model))
print("Terms: P = %.0f, D = %.0f, S = %.0f cm^-1" % (P_true, D_true, S_true))
print("Level order: J=0 low, J=1, J=2 low, J=2 high, J=0 high")
relative_errors = []
for zeta in (100.0, 300.0, 1000.0, 3000.0, 10000.0):
    E, w0, w2 = determinant_levels(0, F2_model, zeta, alpha_model)
    assert np.allclose(E, matrix_levels(P_true, D_true, S_true, zeta), atol=1e-5)
    G0 = np.sqrt((S_true - P_true + zeta)**2 + 8 * zeta**2)
    G2 = np.sqrt((D_true - P_true - zeta / 2)**2 + 2 * zeta**2)
    assert np.isclose(E[4] - E[0], G0) and np.isclose(E[3] - E[2], G2)
    assert abs(w0 - (1 - (S_true - P_true + zeta) / G0) / 2) < 1e-8
    assert abs(w2 - (1 - (D_true - P_true - zeta / 2) / G2) / 2) < 1e-8
    zeta0, zeta2, other, P, D, S = free_term_fit(E)
    assert abs(zeta0 - zeta) < 1e-3 and abs(zeta2 - zeta) < 1e-3
    assert abs(other - 2 / 3 * (D_true - P_true)) < 1e-3
    assert np.allclose([P, D, S], [P_true, D_true, S_true], atol=1e-2)
    zeta_trace = trace_fit(E)[2]
    assert abs(zeta_trace - zeta - 3.2 * alpha_model) < 1e-4
    (_, F2_ls, zeta_ls), rms = least_squares_fit(E)
    assert rms > 10
    relative_errors.append(abs(zeta_ls / zeta - 1))
    # without the term correction the Slater fit must succeed
    clean = determinant_levels(0, F2_model, zeta)[0]
    (_, F2_clean, zeta_clean), rms_clean = least_squares_fit(clean)
    assert rms_clean < 1e-3 and abs(zeta_clean - zeta) < 1e-2
    assert np.allclose(trace_fit(clean), [0, F2_model, zeta], atol=1e-4)
    ratio = (E[2] - E[1]) / (E[1] - E[0])
    print("zeta = %.0f cm^-1; levels above lowest (cm^-1):" % zeta)
    print("  " + " ".join("%.1f" % x for x in E - E[0]))
    print("  singlet weight low J=0: %.5f, low J=2: %.5f; interval ratio %.4f"
          % (w0, w2, ratio))
    print("  free-term zeta from J=0: %.2f, J=2: %.2f; other J=2 root %.2f cm^-1"
          % (zeta0, zeta2, other))
    print("  trace zeta %.1f; least-squares zeta %.1f, F2 %.1f, rms %.1f cm^-1"
          % (zeta_trace, zeta_ls, F2_ls, rms))
assert relative_errors[0] > 0.2 and relative_errors[-1] < 0.02

# a perturbed upper J=0 level must break the agreement of the two quadratics
shift, zeta = 200.0, 3000.0
E = determinant_levels(0, F2_model, zeta, alpha_model)[0]
E[4] += shift
zeta0, zeta2 = free_term_fit(E)[:2]
assert abs(zeta2 - zeta) < 1e-3 and abs(zeta0 - zeta2) > 1
print("Upper J=0 level moved by %.0f cm^-1 at zeta = %.0f cm^-1:" % (shift, zeta))
print("  zeta from J=0: %.2f, from J=2: %.2f cm^-1" % (zeta0, zeta2))
ev_per_cm = 100 * constants.h * constants.c / constants.e
print("Largest model zeta: %.0f cm^-1 = %.4f eV" % (10000.0, 10000.0 * ev_per_cm))
print("tests ok")
```

Output:

```
Spin-orbit elements in units of zeta:
  diagonal 3P0, 3P1, 3P2: -1.0000 -0.5000 0.5000
  off-diagonal size J=0: 1.41421   J=2: 0.70711
Coulomb energies in units of F2: 3P -5.000, 1D 1.000, 1S 10.000
jj-limit levels / zeta: -2.000 -0.500 -0.500 1.000 1.000
jj-limit singlet weight, lower J=0: 0.3333, lower J=2: 0.6666
Model: F0 = 0, F2 = 1000 cm^-1, alpha = 100 cm^-1
Terms: P = -4800, D = 1600, S = 10000 cm^-1
Level order: J=0 low, J=1, J=2 low, J=2 high, J=0 high
zeta = 100 cm^-1; levels above lowest (cm^-1):
  0.0 51.3 150.6 6502.1 14902.7
  singlet weight low J=0: 0.00009, low J=2: 0.00012; interval ratio 1.9324
  free-term zeta from J=0: 100.00, J=2: 100.00; other J=2 root 4266.67 cm^-1
  trace zeta 420.0; least-squares zeta 169.7, F2 989.7, rms 186.7 cm^-1
zeta = 300 cm^-1; levels above lowest (cm^-1):
  0.0 161.9 454.7 6719.1 15123.8
  singlet weight low J=0: 0.00079, low J=2: 0.00115; interval ratio 1.8085
  free-term zeta from J=0: 300.00, J=2: 300.00; other J=2 root 4266.67 cm^-1
  trace zeta 620.0; least-squares zeta 379.1, F2 988.9, rms 185.5 cm^-1
zeta = 1000 cm^-1; levels above lowest (cm^-1):
  0.0 625.6 1542.0 7609.1 16051.2
  singlet weight low J=0: 0.00782, low J=2: 0.01377; interval ratio 1.4649
  free-term zeta from J=0: 1000.00, J=2: 1000.00; other J=2 root 4266.67 cm^-1
  trace zeta 1320.0; least-squares zeta 1116.2, F2 985.0, rms 177.2 cm^-1
zeta = 3000 cm^-1; levels above lowest (cm^-1):
  0.0 2459.5 4668.8 11150.3 19719.0
  singlet weight low J=0: 0.04866, low J=2: 0.12200; interval ratio 0.8982
  free-term zeta from J=0: 3000.00, J=2: 3000.00; other J=2 root 4266.67 cm^-1
  trace zeta 3320.0; least-squares zeta 3176.8, F2 970.3, rms 124.1 cm^-1
zeta = 10000 cm^-1; levels above lowest (cm^-1):
  0.0 11408.5 15002.9 29214.1 37617.0
  singlet weight low J=0: 0.17036, low J=2: 0.45074; interval ratio 0.3151
  free-term zeta from J=0: 10000.00, J=2: 10000.00; other J=2 root 4266.67 cm^-1
  trace zeta 10320.0; least-squares zeta 10082.0, F2 969.4, rms 89.5 cm^-1
Upper J=0 level moved by 200 cm^-1 at zeta = 3000 cm^-1:
  zeta from J=0: 3009.13, from J=2: 3000.00 cm^-1
Largest model zeta: 10000 cm^-1 = 1.2398 eV
tests ok
```
